# Finding the Chemical-Potential Stability Region and Oxygen Range of SrTiO3

Suppose the energy of an SrTiO3 surface with excess titanium and oxygen is needed. It depends on the chemical potentials of the atoms exchanged with the surroundings, and a tempting choice is "oxygen-rich and titanium-rich": oxygen as in O2, titanium as in Ti metal. At that point TiO2 would form from the reservoirs with a gain of about 9.8 eV per formula unit. The calculated energy would belong to a crystal that is not in equilibrium with its surroundings. The potentials must be restricted together, and the restriction is a polygon whose corners can be listed by a short algorithm.

## The conditions

Let \(x\), \(y\) and \(z\) be the chemical potentials of O, Ti and Sr, measured from half an O2 molecule at 0 K, bulk Ti and bulk Sr. All energies are in eV. In reaction equations, O means half an O2 molecule. Solids are taken as line compounds, with fixed composition and a fixed formation energy from the elements.

Forming one unit of a phase Sr\(_s\)Ti\(_t\)O\(_n\), of formation energy \(E\), takes its atoms from the reservoirs and changes the grand potential by

\[
\Delta\Omega = E - sz - ty - nx .
\]

SrTiO3, of formation energy \(E_0\), is in exchange equilibrium, so its \(\Delta\Omega\) vanishes. No competitor may form with a gain, so its \(\Delta\Omega\) cannot be negative:

\[
z+y+3x=E_0,\qquad sz+ty+nx\le E .
\]

These conditions also forbid decomposition. If amounts \(w_i\) of competitors contain together the atoms of one SrTiO3, multiplying each inequality by \(w_i\ge0\) and adding gives \(\sum_i w_iE_i\ge z+y+3x=E_0\).

The equality removes one variable. Inserting \(z=E_0-y-3x\) gives \(sE_0-sy-3sx+ty+nx\le E\), or

\[
(n-3s)\,x+(t-s)\,y\le E-sE_0 .
\]

Each competitor thus permits one side of a line in the \((x,y)\) plane.

## A small case by hand

Take the three elements, SrO and TiO2 as competitors. Rough typical energies, not ab initio results, are \(E(\mathrm{SrO})=-6.1\) and \(E(\mathrm{TiO_2})=-9.8\), with \(R=-1.4\) for SrO + TiO2 → SrTiO3. Then

\[
E_0=-6.1-9.8-1.4=-17.3 .
\]

The five conditions are

\[
\begin{aligned}
\mathrm{Sr}:&\quad -3x-y\le 17.3, &\qquad \mathrm{Ti}:&\quad y\le0,\\
\mathrm{O_2}:&\quad x\le0, & \mathrm{SrO}:&\quad -2x-y\le11.2,\\
\mathrm{TiO_2}:&\quad 2x+y\le-9.8 .&&
\end{aligned}
\]

For SrO, for example, \(s=1,\ t=0,\ n=1\), so the coefficients are \(-2\) and \(-1\), and the right side is \(-6.1+17.3=11.2\).

A corner lies on two lines and violates none of the others. Five lines make ten pairs:

- SrO and TiO2 are parallel and do not meet.
- Ti with O2 gives \((0,0)\), the tempting choice above. TiO2 rejects it, since \(0\not\le-9.8\).
- Sr with Ti gives \((-5.77,0)\), and Sr with O2 gives \((0,-17.3)\). SrO rejects both, since \(-2x-y\) is 11.5 and 17.3.
- Sr with SrO gives \((-6.1,1.0)\), and Sr with TiO2 gives \((-7.5,5.2)\). Ti rejects both, since \(y>0\).
- Ti with SrO gives \((-5.6,0)\), and Ti with TiO2 gives \((-4.9,0)\). Both survive.
- O2 with SrO gives \((0,-11.2)\), and O2 with TiO2 gives \((0,-9.8)\). Both survive.

The region is a slanted strip with four corners, and its oxygen range is \(-5.6\le x\le0\).

## Why corners suffice

Three facts turn this hand search into a general method.

**The region is bounded.** The elements require \(x\le0\), \(y\le0\) and \(z\le0\). The last means \(3x+y\ge E_0\). Since \(y\le0\), \(3x\ge E_0-y\ge E_0\); since \(x\le0\), \(y\ge E_0-3x\ge E_0\). Therefore

\[
E_0/3\le x\le0,\qquad E_0\le y\le0 .
\]

**Corners are feasible crossings of two independent lines.** Define a corner as a point of the region that is not the midpoint of two different points of it. Let \(P\) be feasible and lie on two non-parallel lines. If \(P\) were the midpoint of feasible \(U\) and \(V\), each line's left side would be at most its limit at \(U\) and at \(V\), while its average equals the limit. Both points would then lie on both lines, which meet once, so \(U=V=P\). Conversely, if the lines through \(P\) do not include two independent ones, a small step either way along their common direction (any direction, if there are none) stays feasible. Then \(P\) is a midpoint, not a corner.

**The extremes of \(x\) occur at corners.** A nonempty region is closed and bounded, so \(x\) has a minimum on it. Among the points with that minimum, take the one with the smallest \(y\). If it were the midpoint of \(U\) and \(V\), neither could have smaller \(x\), so both would have the minimum \(x\). Neither could then have smaller \(y\), so they would coincide. The point is a corner. Reversing the sign of \(x\) proves the same for the maximum.

Hence a nonempty region has a corner, and finding none proves that no set of potentials satisfies all the conditions. That some mixture of the listed phases then lies below \(E_0\), so that SrTiO3 is unstable against them, is the converse of the decomposition argument above; it follows from linear-programming duality and is not proved here. The region also contains the straight segment between any two of its points, because linear inequalities survive averaging. Each \(x\) between the two extremes is therefore allowed for some \(y\).

## The general algorithm

1. For each competitor, form \(a=n-3s\), \(b=t-s\), \(c=E-sE_0\), representing \(ax+by\le c\). The three elements must be included.
2. If \(a=b=0\), the competitor has the composition of SrTiO3. Return "unstable" if \(c<0\); otherwise drop the line.
3. For each pair of lines, compute \(D=a_1b_2-a_2b_1\). If \(D=0\), skip the pair.
4. Otherwise find the crossing. Multiplying the first equation by \(b_2\), the second by \(b_1\) and subtracting removes \(y\); the corresponding step with \(a_1\) and \(a_2\) removes \(x\):

\[
x=\frac{c_1b_2-c_2b_1}{D},\qquad
y=\frac{a_1c_2-a_2c_1}{D}.
\]

5. Keep the point if it satisfies all inequalities. Merge duplicates and record every competitor whose inequality is an equality there.
6. If no point remains, return "unstable". Otherwise return the points and their smallest and largest \(x\).

For \(m\) lines there are \(m(m-1)/2\) pairs, each checked against \(m\) inequalities, so the work grows as \(m^3\). Decimal inputs can be stored as fractions. Comparisons are then exact, and no tolerance is needed to decide whether a third line passes through a crossing.

The method was tested on 80 altered data sets. Oxide energies were shifted by up to 1 eV, and \(E_0\) was drawn between about \(-18.5\) and \(-14.5\) eV. Linear programming in all three potentials, without elimination, agreed on stability in every case (53 stable, 27 unstable) and on the oxygen range of each stable one.

## More binary competitors

Now add SrO2, Ti2O3 and TiO through rough reaction energies:

- SrO + O → SrO2: \(-0.4\)
- 2 TiO2 → Ti2O3 + O: \(A=3.8\)
- Ti2O3 → 2 TiO + O: \(B=4.5\)

The formation energies follow:

\[
\begin{aligned}
E(\mathrm{SrO_2})&=-6.1-0.4=-6.5,\\
E(\mathrm{Ti_2O_3})&=2(-9.8)+3.8=-15.8,\\
E(\mathrm{TiO})&=(-15.8+4.5)/2=-5.65 .
\end{aligned}
\]

The new conditions are

\[
-x-y\le10.8,\qquad 3x+2y\le-15.8,\qquad x+y\le-5.65 .
\]

Consider SrO with TiO. Adding \(-2x-y=11.2\) and \(x+y=-5.65\) gives \(-x=5.55\). So \(x=-5.55\), \(y=-0.10\) and \(z=-17.3+0.10+16.65=-0.55\). All three are negative, so the elements allow the point. For the other oxides, \(2x+y=-11.2\le-9.8\), \(-x-y=5.65\le10.8\) and \(3x+2y=-16.85\le-15.8\). The point is a corner. By contrast, SrO with Ti2O3 gives \((-6.6,2.0)\), which Ti metal rejects.

The 28 pairs leave six corners:

| \(x\) | \(y\) | \(z\) | coexisting with SrTiO3 |
|---:|---:|---:|:---|
| −5.55 | −0.10 | −0.55 | SrO, TiO |
| −4.50 | −1.15 | −2.65 | Ti2O3, TiO |
| −3.80 | −2.20 | −3.70 | Ti2O3, TiO2 |
| −0.40 | −10.40 | −5.70 | SrO, SrO2 |
| 0.00 | −10.80 | −6.50 | O2, SrO2 |
| 0.00 | −9.80 | −7.50 | O2, TiO2 |

Writing \(\Delta\mu_{\mathrm O}\) for \(x\), the allowed oxygen range is

\[
-5.55\ \mathrm{eV}\le\Delta\mu_{\mathrm O}\le0 .
\]

The lower end is the energy of a reaction. With \(z+x=E(\mathrm{SrO})\) and \(y+x=E(\mathrm{TiO})\), the equality for SrTiO3 becomes \(E(\mathrm{SrO})+E(\mathrm{TiO})+x=E_0\). Use \(E(\mathrm{TiO})=E(\mathrm{TiO_2})+(A+B)/2\) and \(E_0=E(\mathrm{SrO})+E(\mathrm{TiO_2})+R\):

\[
x_{\min}=R-\frac{A+B}{2}=-1.4-4.15=-5.55\ \mathrm{eV}.
\]

This holds while SrO and TiO set the edge. The formation energies of SrO and TiO2 have cancelled.

With the elements alone, the lower end would be \(-17.3/3=-5.77\) eV. The oxides move it by only 0.22 eV, yet they reduce the area of the region from 49.9 to 6.65 eV². The oxygen range alone hides most of the restriction, which falls on the metals.

## The width of the titanium window

At fixed \(x\), each binary competitor contains one metal. Let \(g_{\mathrm{Ti}}\) be the smallest \((E-nx)/t\) among Ti and its oxides, and \(g_{\mathrm{Sr}}\) the smallest \((E-nx)/s\) among Sr and its oxides. The conditions are \(y\le g_{\mathrm{Ti}}\) and \(z\le g_{\mathrm{Sr}}\). Since \(z=E_0-3x-y\), the second means \(y\ge E_0-3x-g_{\mathrm{Sr}}\). The width is therefore

\[
w(x)=g_{\mathrm{Sr}}+g_{\mathrm{Ti}}-(E_0-3x),\qquad x\le0 .
\]

The first two terms are the lowest grand potential of separate phases holding one Sr and one Ti; adding O2 would cost \(-x\ge0\) and cannot lower it. So \(w\) is the cost of decomposing SrTiO3 while oxygen is exchanged freely. A negative value means that no window exists. Locating the zero of this cost by direct minimization over phase mixtures gave \(-5.5500\) eV, in agreement with the corner.

Between \(x=-3.8\) and \(-0.4\), SrO and TiO2 are the cheapest phases, and

\[
w=(-6.1-x)+(-9.8-2x)+17.3+3x=1.4=-R .
\]

Between \(-4.5\) and \(-3.8\), Ti2O3 is the cheapest titanium phase. Below \(-4.5\) it is TiO, and \(w=(-6.1-x)+(-5.65-x)+17.3+3x=5.55+x\), which closes at the lower edge.

A limiting case is \(R=0\), with the oxide energies held fixed. Then \(E_0=-15.9\), and the SrO condition becomes \(2x+y\ge-9.8\), while TiO2 demands \(2x+y\le-9.8\). The region shrinks to a segment. On it \(y=-9.8-2x\). SrO2 now requires \(-x-y\le9.4\), hence \(x\le-0.4\); Ti2O3 requires \(3x+2y\le-15.8\), hence \(x\ge-3.8\). For \(R>0\) the SrO bound rises to \(-9.8+R\), above the TiO2 bound, and the region is empty.

## From potential to pressure

For \(N\) ideal-gas molecules with single-molecule partition function \(Z\), the free energy is \(-kT\ln(Z^N/N!)\). Stirling's formula gives \(\mu_{\mathrm{O_2}}=-kT\ln(Z/N)\), and each atom carries half:

\[
\Delta\mu_{\mathrm O}=-\tfrac12kT\ln\!\left[
\left(\frac{2\pi MkT}{h^2}\right)^{3/2}\!\frac{kT}{p}\;
\frac{3T}{2\Theta_r}\;\frac{1}{1-e^{-\Theta_v/T}}\right].
\]

The first factor is the momentum integral \(\int e^{-P^2/2MkT}\,d^3P/h^3\), with \(M\) the molecular mass, and \(V/N=kT/p\). The 3 counts the spin triplet. Only odd rotational levels occur, so for \(T\gg\Theta_r\) their sum is half of \(\int(2J+1)e^{-J(J+1)\Theta_r/T}dJ=T/\Theta_r\). Here \(\Theta_r=\hbar^2/2Ik\), with \(I\) the moment of inertia. The last factor is the geometric sum over vibrational levels, with \(k\Theta_v\) the vibrational quantum.

With a rough bond length of 1.2 Å and wavenumber of 1600 cm⁻¹, \(\Delta\mu_{\mathrm O}\) at 1000 K is \(-1.10\) eV at 760 Torr and \(-2.08\) eV at \(10^{-7}\) Torr. At the lower pressure the titanium window runs from \(-11.2+4.16=-7.04\) to \(-9.8+4.16=-5.64\) eV. These limits use solid energies without thermal terms. TiO2 holds two more O atoms than Ti, and SrTiO3 two more than SrO + Ti, so the oscillator estimate of \(-0.21\) eV per bound O atom given below lowers both ends by about 0.4 eV at 1000 K and leaves the width nearly unchanged.

Those two pressures differ by 9.88 decades, so one decade changes the potential by 0.099 eV. The lower edge lies 4.45 eV below the 760 Torr value, or 45 decades, near \(10^{-42}\) Torr; the thermal shift of the edge by \(-0.21\) eV estimated below would make this about \(10^{-44}\) Torr. No supply of O2 gas can set such a pressure; there \(\Delta\mu_{\mathrm O}\) is a measure of reducing power. The upper end would formally need about \(10^{14}\) Torr, where the ideal-gas law has no validity. If O2 is supplied at up to 760 Torr at 1000 K, the practical upper limit is \(-1.10\) eV.

## How far the numbers can be trusted

The chosen temperature and pressures are examples, and the energies are rough values for the real compounds. Real films break the line-compound assumption by losing oxygen. Let a neutral, non-interacting vacancy cost \(\varepsilon=5.5+x\), where 5.5 eV is a rough value at \(x=0\). Minimizing \(c\varepsilon+kT[c\ln c+(1-c)\ln(1-c)]\) over the vacant fraction \(c\) gives \(\varepsilon=kT\ln[(1-c)/c]\). At 1000 K, one percent of the sites is vacant at \(x=-5.10\) eV. In this estimate the line-compound picture becomes doubtful 0.45 eV before the formal edge. The figure belongs to the neutral model. In real SrTiO3 at such temperatures the vacancies largely give up two electrons each; for dilute, non-degenerate carriers \(c^3\propto e^{-x/kT}\), so a decade in \(c\) takes 0.60 eV rather than 0.20 eV, and the one-percent point can move by a few tenths of an eV. At one percent the electron density is about \(10^{21}\) cm⁻³, comparable to the effective conduction-band density of states at 1000 K, so the non-degenerate law is already marginal there and a decade costs more than 0.60 eV.

Other omissions matter as follows. Each is taken alone unless stated, and their effects do not simply add.

- **Sr2TiO4.** Let SrO + SrTiO3 → Sr2TiO4 gain a rough 0.2 eV. Subtracting the SrTiO3 equality from its condition leaves \(z+x\le-6.3\), in place of \(-6.1\). The edge rises to \(-5.35\) eV, the middle window narrows from 1.4 to 1.2 eV, and the area falls to 5.62 eV². This phase holds both metals, so the formula for \(w\) no longer applies. Sr3Ti2O7 lies closer to SrTiO3 in composition; if SrO + 2 SrTiO3 → Sr3Ti2O7 gains more than 0.2 eV, it sets this bound instead and raises the edge further.
- **Ti3O5.** With a trial cost of 3.7 eV for 3 TiO2 → Ti3O5 + O, it appears at \(x=-3.70\) eV and leaves the lower edge unchanged.
- **Titanium suboxides.** At the lower corner \(y=-0.10\), close to Ti metal, which dissolves much oxygen and forms phases such as Ti2O. There \(2y+x=-5.75\), so a Ti2O energy below \(-5.75\) eV would set the edge; a trial \(-5.9\) eV raises it to \(-5.50\) eV. With Sr2TiO4 included the corner moves to \((-5.35,-0.30)\), the threshold becomes \(-5.95\) eV, and this trial value has no effect.
- **Heat in the solids.** SrTiO3 holds one more oxygen atom than SrO + TiO. If the other atoms' thermal terms cancel, three 50 meV oscillators contribute \(3kT\ln(1-e^{-0.05\,\mathrm{eV}/kT})=-0.21\) eV at 1000 K and lower the edge by that amount.
- **Reference temperature.** Using room-temperature enthalpies as 0 K energies neglects 0.045 eV per O atom in the gas.
- **Input rounding.** Errors of 0.05 eV in each of \(R\), \(A\) and \(B\) can raise the edge by 0.10 eV. Downward, with \(E(\mathrm{TiO_2})\) held fixed, the shift stops at 0.075 eV, because Ti metal takes over at \(-5.625\) eV; a further 0.05 eV error in \(E(\mathrm{TiO_2})\) moves this takeover by 0.025 eV. Without TiO, Ti metal would set it at \(-5.60\) eV, only 0.05 eV lower. With binary competitors only, these data cannot decide whether TiO, Ti metal or a suboxide between them limits SrTiO3. With Sr2TiO4 included, Ti metal would set the edge at \(-5.50\) eV, 0.15 eV below the TiO edge, so TiO survives this rounding; Ti takes over if \(E(\mathrm{TiO})\) lies above \(-5.50\) eV.

A defensible reading is a formal lower limit near \(-5.5\) eV, uncertain by a few tenths of an eV. The complete list of lines and corners is in the numerical output.

## Computed values

```
Rough inputs (eV per formula unit or reaction)
E(SrO) -6.1, E(TiO2) -9.8
R: SrO+TiO2->SrTiO3 -1.4; SrO+O->SrO2 -0.4
a: 2TiO2->Ti2O3+O 3.8; b: Ti2O3->2TiO+O 4.5
Derived E(SrTiO3) -17.30, E(SrO2) -6.50 eV
Derived E(Ti2O3) -15.80, E(TiO) -5.65 eV
Lines a*x + b*y <= c (c in eV)
  Sr     a= -3 b= -1 c=  17.30
  Ti     a=  0 b=  1 c=   0.00
  O2     a=  1 b=  0 c=   0.00
  SrO    a= -2 b= -1 c=  11.20
  TiO2   a=  2 b=  1 c=  -9.80
  SrO2   a= -1 b= -1 c=  10.80
  Ti2O3  a=  3 b=  2 c= -15.80
  TiO    a=  1 b=  1 c=  -5.65
Vertices: mu_O, mu_Ti, mu_Sr (eV), coexisting phases
   -5.55   -0.10   -0.55  SrO + TiO
   -4.50   -1.15   -2.65  Ti2O3 + TiO
   -3.80   -2.20   -3.70  Ti2O3 + TiO2
   -0.40  -10.40   -5.70  SrO + SrO2
    0.00  -10.80   -6.50  O2 + SrO2
    0.00   -9.80   -7.50  O2 + TiO2
Pairs of lines tried: 28
Allowed oxygen range: -5.55 to 0.00 eV
Lower edge from open-system search: -5.5500 eV
Lower edge, elements only: -5.767 eV
Lower edge, elements + SrO + TiO2: -5.600 eV
Lower edge, TiO left out (Ti metal limits): -5.600 eV
Area, elements only: 49.88 eV^2
Area, all competitors: 6.65 eV^2
R = 0: segment, mu_O -3.80 to -0.40 eV
Random tests: 53 stable, 27 unstable
O2 inputs (rough): bond 1.2 angstrom, 1600 cm^-1
mu_O at 1000 K, 760 Torr: -1.098 eV
mu_O at 1000 K, 1e-07 Torr: -2.078 eV
mu_Ti window there: -7.04 to -5.64 eV
Width of that window: 1.40 eV
log10(p/Torr) at lower edge, 1000 K: -42.0
log10(p/Torr) at upper edge, 1000 K: 13.9
Neglected effects
Sr2TiO4 (rough gain -0.2 eV): lower edge -5.35 eV
Area with Sr2TiO4: 5.62 eV^2
Ti3O5 (trial cost 3.7 eV): appears at -3.70 eV
Lower edge with Ti3O5: -5.55 eV
Solid thermal shift of edge, 50 meV phonon: -0.21 eV
O2 enthalpy 0 K to 298.15 K, per O: 0.045 eV
Vacancy energy at mu_O = 0 (rough): 5.5 eV
1 % vacant O sites at 1000 K: mu_O = -5.10 eV
```
